# Appendix A. The four-beam contact image with azimuthal polarisation

## A.1 Conventions and statement of the result

Four plane waves of one vacuum wavelength $\lambda$ come from four points on the $x$ and $y$ axes of a projection pupil, all at the same distance from its centre, and overlap in a recording medium. The optical axis is $z$, and $\mathbf r=(x,y)$ is the position across it. The medium is linear, isotropic and non-magnetic. Unless layers are introduced, it is homogeneous and has a real refractive index $n$. The physical electric field is $\mathrm{Re}[\mathbf E\,e^{-i\omega t}]$, and $k_0=\omega/c=2\pi/\lambda$. The image is defined as

$$I=\mathbf E\cdot\mathbf E^{*}, \tag{A1}$$

which is twice the time average of the square of the physical field.

Each wave travels at the angle $\theta$ to the axis, with $0<\theta<\pi/2$. The transverse and axial parts of its wavevector have the sizes

$$k=nk_0\sin\theta,\qquad k_z=nk_0\cos\theta. \tag{A2}$$

Throughout, $k$ is the **transverse** wavenumber. A beam is labelled by the azimuth $\varphi$ of its transverse wavevector $k\hat{\boldsymbol\rho}$, where $\hat{\boldsymbol\rho}=(\cos\varphi,\sin\varphi,0)$. It is azimuthally polarised when its electric field lies along the line of

$$\hat{\boldsymbol\varphi}=\hat{\mathbf z}\times\hat{\boldsymbol\rho}=(-\sin\varphi,\cos\varphi,0).$$

This condition leaves the sign of the field open, and reversing a field vector is equivalent to adding $\pi$ to its phase. Since $\hat{\boldsymbol\varphi}$ reverses between opposite points of the pupil, a statement about equal phases needs a reference direction. We refer both beams of a pair to one Cartesian unit vector $\mathbf e_j=\sigma_j\hat{\boldsymbol\varphi}_j$, with the following signs $\sigma_j$.

| Beam $j$ | $\varphi_j$ | Transverse wavevector $\mathbf k_j$ | $\hat{\boldsymbol\varphi}_j$ | $\sigma_j$ | $\mathbf e_j$ |
|---|---|---|---|---|---|
| 1 | $0$ | $(k,0)$ | $+\hat{\mathbf y}$ | $+1$ | $\hat{\mathbf y}$ |
| 2 | $\pi$ | $(-k,0)$ | $-\hat{\mathbf y}$ | $-1$ | $\hat{\mathbf y}$ |
| 3 | $\pi/2$ | $(0,k)$ | $-\hat{\mathbf x}$ | $-1$ | $\hat{\mathbf x}$ |
| 4 | $3\pi/2$ | $(0,-k)$ | $+\hat{\mathbf x}$ | $+1$ | $\hat{\mathbf x}$ |

Beams 1 and 2 form the $x$ pair, and beams 3 and 4 the $y$ pair. With a positive amplitude $A_j$ and a phase $\alpha_j$, beam $j$ has the field

$$\mathbf E_j=A_j\,\mathbf e_j\exp[i(\mathbf k_j\cdot\mathbf r+k_zz+\alpha_j)]. \tag{A3}$$

The phases within the pairs are called equal when $\alpha_1=\alpha_2=\alpha_x$ and $\alpha_3=\alpha_4=\alpha_y$. The two field vectors of a pair then point the same way at every instant on the axis $x=y=0$. The relative phase between the pairs is $\delta=\alpha_y-\alpha_x$.

**Result.** For four equal amplitudes $A_j=E_0$ and equal phases within each pair,

$$I=2E_0^2\,(2+\cos2kx+\cos2ky) \tag{A4}$$

for every $\delta$ and every $z$. If the phases within each pair are instead equal when referred to the local vectors $\hat{\boldsymbol\varphi}_j$, the image is

$$I=2E_0^2\,(2-\cos2kx-\cos2ky), \tag{A5}$$

again for every relative phase between the pairs. Both images are square arrays of bright spots with the period $p=\pi/k$. A translation by $p/2$ along both axes turns one into the other.

## A.2 First derivation: pairwise interference of plane waves

### The image as a double sum

Each vector $\mathbf e_j$ is perpendicular to its own wavevector $(\mathbf k_j,k_z)$, and $k^2+k_z^2=n^2k_0^2$. Each wave (A3) therefore solves Maxwell's equations in the medium, and by linearity so does the sum. Collect the scalar factors that differ between the beams as

$$a_j=A_j\exp[i(\mathbf k_j\cdot\mathbf r+\alpha_j)],$$

so that $\mathbf E=e^{ik_zz}\sum_ja_j\mathbf e_j$. The common factor $e^{ik_zz}$ has unit modulus and drops out of (A1). Because the $\mathbf e_j$ are real,

$$I=\sum_{j=1}^{4}\sum_{l=1}^{4}G_{jl}\,a_ja_l^{*},\qquad G_{jl}=\mathbf e_j\cdot\mathbf e_l. \tag{A6}$$

The term $(j,l)$ is a fringe with the spatial frequency $\mathbf k_j-\mathbf k_l$, the phase $\alpha_j-\alpha_l$ and the polarisation weight $G_{jl}$.

### The polarisation weights

The scalar product of two azimuthal unit vectors is

$$\hat{\boldsymbol\varphi}_j\cdot\hat{\boldsymbol\varphi}_l=\sin\varphi_j\sin\varphi_l+\cos\varphi_j\cos\varphi_l=\cos(\varphi_j-\varphi_l),$$

and hence $G_{jl}=\sigma_j\sigma_l\cos(\varphi_j-\varphi_l)$. For the two beams of one pair the azimuths differ by $\pi$ and $\sigma_j\sigma_l=-1$, so the weight is $+1$. For beams of different pairs the azimuths differ by an odd multiple of $\pi/2$, so the weight is zero. The matrix of weights is

$$G=\begin{pmatrix}1&1&0&0\\1&1&0&0\\0&0&1&1\\0&0&1&1\end{pmatrix}. \tag{A7}$$

It does not contain $\theta$, because an azimuthal vector has no axial component and does not tilt with its beam. The sixteen terms of (A6) fall into four groups.

| Terms | Number | Spatial frequency | Weight |
|---|---|---|---|
| $j=l$ | 4 | $(0,0)$ | 1 |
| Within the $x$ pair | 2 | $(\pm2k,0)$ | 1 |
| Within the $y$ pair | 2 | $(0,\pm2k)$ | 1 |
| Between the pairs | 8 | $(\pm k,\pm k)$ | 0 |

Every phase difference between a beam of the $x$ pair and a beam of the $y$ pair belongs to the last group, whose weight vanishes.

### The remaining terms

The four diagonal terms give $\sum_jA_j^2$. The two terms within the $x$ pair are complex conjugates, with the sum

$$a_1a_2^{*}+a_2a_1^{*}=2A_1A_2\cos(2kx+\alpha_1-\alpha_2).$$

The $y$ pair gives the corresponding expression in $y$. For arbitrary amplitudes and phases, therefore,

$$I=\sum_jA_j^2+2A_1A_2\cos(2kx+\alpha_1-\alpha_2)+2A_3A_4\cos(2ky+\alpha_3-\alpha_4). \tag{A8}$$

Setting $A_j=E_0$, $\alpha_1=\alpha_2$ and $\alpha_3=\alpha_4$ gives $4E_0^2+2E_0^2\cos2kx+2E_0^2\cos2ky$, which is (A4).

If the phases are equal with respect to the $\hat{\boldsymbol\varphi}_j$, the opposite signs $\sigma_j$ within each pair make $\alpha_1-\alpha_2$ and $\alpha_3-\alpha_4$ equal to $\pi$, modulo $2\pi$. Both cosines in (A8) then change sign, which gives (A5).

### The field behind the image

Under the conditions of (A4) the sum of the four waves is

$$\mathbf E=2E_0\,e^{i(k_zz+\alpha_x)}\left(\hat{\mathbf y}\cos kx+e^{i\delta}\,\hat{\mathbf x}\cos ky\right). \tag{A9}$$

Each pair fills one Cartesian component, and $\delta$ is the phase between the two components. At the origin the light is linearly polarised along a diagonal for $\delta=0$ and circularly polarised for $\delta=\pi/2$. The relative phase thus sets the local state of polarisation and leaves the sum of the squared moduli unchanged.

## A.3 Second derivation: a scalar potential and a frequency filter

### Reduction to a scalar problem

The second route starts from Maxwell's equations and uses neither the sum (A6) nor the weights (A7). Let the relative permittivity $\varepsilon(z)$ be constant within each of a set of plane layers, with complex values allowed. The light arrives from a lossless first half-space. The homogeneous medium of Section A.1 is the case $\varepsilon=n^2$. Within each layer,

$$\nabla\times\mathbf E=i\omega\mu_0\mathbf H,\qquad \nabla\times\nabla\times\mathbf E=k_0^2\varepsilon\,\mathbf E,\qquad\nabla\cdot\mathbf E=0. \tag{A10}$$

For an oblique plane wave, the line perpendicular to both the wavevector and $\hat{\mathbf z}$ is the azimuthal one. Azimuthal polarisation of all the beams is therefore equivalent to $E_z=0$ everywhere. The divergence condition becomes $\partial_xE_x+\partial_yE_y=0$. A divergence-free field in the whole plane has a stream function $\Psi$, so we can write

$$\mathbf E=\frac1k\,\hat{\mathbf z}\times\nabla_\perp\Psi=\frac1k\,(-\partial_y\Psi,\ \partial_x\Psi,\ 0), \tag{A11}$$

where $\nabla_\perp=(\partial_x,\partial_y,0)$. Since $\nabla\times\nabla\times\mathbf E=-\nabla^2\mathbf E$ for a divergence-free field, (A10) is satisfied when $\nabla^2\Psi+k_0^2\varepsilon\Psi=0$. All the light has the transverse wavenumber $k$, so we separate $\Psi=f(z)\,\psi(x,y)$ with

$$\nabla_\perp^2\psi=-k^2\psi,\qquad f''+(k_0^2\varepsilon-k^2)f=0. \tag{A12}$$

Taking the curl of (A11) and using (A12) gives the magnetic field,

$$i\omega\mu_0\mathbf H=-\frac{f'}{k}\,\nabla_\perp\psi-kf\psi\,\hat{\mathbf z}. \tag{A13}$$

The tangential parts of (A11) and (A13) are continuous at an interface when $f$ and $f'$ are continuous. These conditions do not involve $\psi$, so one function $f$ serves for every transverse pattern. We fix it by giving the incident wave unit amplitude and allowing no wave to arrive from the far side of the layers. The amplitude $E_0$ then refers to the incident beams. In a homogeneous medium $f=e^{ik_zz}$ and $|f|=1$.

### The image as a filtered scalar pattern

The cross product with $\hat{\mathbf z}$ rotates a transverse vector through a right angle and preserves its norm. Hence $I=|f|^2\,|\nabla_\perp\psi|^2/k^2$. To eliminate the gradient, apply the product rule to $\psi\psi^{*}$:

$$\nabla_\perp^2|\psi|^2=2|\nabla_\perp\psi|^2+\psi^{*}\nabla_\perp^2\psi+\psi\nabla_\perp^2\psi^{*}=2|\nabla_\perp\psi|^2-2k^2|\psi|^2.$$

The last step uses (A12) and the fact that $k$ is real. Solving for the squared gradient gives

$$I=|f|^2\left(1+\frac{\nabla_\perp^2}{2k^2}\right)|\psi|^2. \tag{A14}$$

The vector image is thus the scalar pattern $|\psi|^2$ passed through a linear filter. On a Fourier component whose spatial frequency has the magnitude $q$, the Laplacian acts as the factor $-q^2$, and the filter acts as the factor

$$T(q)=1-\frac{q^2}{2k^2}. \tag{A15}$$

Three values will be needed: $T(0)=1$, $T(\sqrt2\,k)=0$ and $T(2k)=-1$.

### The potential of the four beams

Light confined to the two pupil axes has a potential of the form $\psi=X(x)+Y(y)$. The first equation of (A12) then requires $X''+k^2X$ and $Y''+k^2Y$ to be opposite constants. Moving a constant from $X$ to $Y$ makes both zero, so $X$ is a combination of $\sin kx$ and $\cos kx$, and $Y$ is a combination of $\sin ky$ and $\cos ky$.

By (A11), the $x$ pair has the field $fX'/k$ along $\hat{\mathbf y}$. Equal amplitudes and equal phases mean that this field is even in $x$ and has the value $2E_0e^{i\alpha_x}f$ at $x=0$. This selects $X=2E_0e^{i\alpha_x}\sin kx$. The $y$ pair has the field $-fY'/k$ along $\hat{\mathbf x}$, and the same condition selects $Y=-2E_0e^{i\alpha_y}\sin ky$. Therefore

$$\psi=2E_0e^{i\alpha_x}\left(\sin kx-e^{i\delta}\sin ky\right), \tag{A16}$$

with the squared modulus

$$|\psi|^2=4E_0^2\left(\sin^2kx+\sin^2ky-2\cos\delta\,\sin kx\sin ky\right).$$

Resolving the squares and the product into Fourier components gives

$$\frac{|\psi|^2}{4E_0^2}=1-\tfrac12(\cos2kx+\cos2ky)-\cos\delta\,[\cos k(x-y)-\cos k(x+y)]. \tag{A17}$$

### Applying the filter

The constant in (A17) passes unchanged. The two terms of frequency $2k$ change sign. The two terms that carry $\delta$ have the frequency $\sqrt2\,k$, which is the zero of the filter, and they are removed. Equation (A14) becomes

$$I=2E_0^2\,|f(z)|^2\,(2+\cos2kx+\cos2ky). \tag{A18}$$

In the homogeneous medium this is (A4). In a layered medium, reflection and absorption change the factor $|f(z)|^2$ and leave the transverse pattern the same at every depth.

For the other phase convention, (A11) shows that the potential $-iE_0e^{i\mathbf k_j\cdot\mathbf r}$ produces the field $E_0\hat{\boldsymbol\varphi}_je^{i\mathbf k_j\cdot\mathbf r}$. Equal phases with respect to the $\hat{\boldsymbol\varphi}_j$ therefore give $\psi=2E_0(\cos kx+e^{i\delta'}\cos ky)$, up to a constant phase factor, where $\delta'$ is the phase between the pairs in that convention. Then

$$\frac{|\psi|^2}{4E_0^2}=1+\tfrac12(\cos2kx+\cos2ky)+\cos\delta'\,[\cos k(x-y)+\cos k(x+y)].$$

The filter again reverses the second group of terms and removes the third, which gives (A5).

## A.4 What each route assumes

### Premises of both routes

**Coherence within each pair.** Both routes take unbounded monochromatic waves with a fixed phase difference inside each pair. If $\alpha_1-\alpha_2$ varies uniformly over $2\pi$ during the exposure, the $x$ fringe in (A8) averages to zero. No coherence between the pairs is required: (A4) holds for each value of $\delta$, so it also holds for an average over any distribution of $\delta$.

**Perpendicular pupil axes.** Two azimuthally polarised beams whose azimuths differ by $\Delta$ have $\hat{\boldsymbol\varphi}_j\cdot\hat{\boldsymbol\varphi}_l=\cos\Delta$ in the first route. In the second route their fringe has the frequency $q=2k|\sin(\Delta/2)|$, so that

$$T(q)=1-2\sin^2(\Delta/2)=\cos\Delta. \tag{A19}$$

The zero of the filter and the orthogonality of the fields are thus the same condition. It requires a right angle between the two axes.

**An isotropic response to the electric field.** Both routes take (A1) as the recorded quantity. A medium responding to the component along the diagonal $(\hat{\mathbf x}+\hat{\mathbf y})/\sqrt2$ would, by (A9), record

$$\tfrac12|E_x+E_y|^2=\tfrac12I+4E_0^2\cos\delta\,\cos kx\cos ky,$$

which depends on $\delta$. By (A13), $|H_z|^2$ is proportional to $|\psi|^2$ and depends on $\delta$ as well. The independence of $\delta$ is a property of $\mathbf E\cdot\mathbf E^{*}$ and does not extend to these two quantities.

**A stated phase reference.** Both routes need the convention of Section A.1 to decide whether the axis is bright, as in (A4), or dark, as in (A5). The period and the shape of the spots are the same in the two cases.

### Premises of the first route

The first route assumes a homogeneous, lossless region that contains the four waves and no others, with their amplitudes, phases and polarisation vectors given in that region.

It does not need equal amplitudes to remove the cross terms, since (A8) holds for any $A_j$. Nor does it need the two pairs to share one pupil radius. If the $y$ pair has another transverse wavenumber $k'$, the weights (A7) are unchanged and the axial phase still cancels within each pair. The image is then $2E_0^2(2+\cos2kx+\cos2k'y)$, a rectangular array.

The double sum (A6) also holds for beams with axial field components, so it can test the premise of azimuthal polarisation. Turn every polarisation through the same angle $\chi$ about its own wavevector:

$$\mathbf u_j=\cos\chi\,\hat{\boldsymbol\varphi}_j+\sin\chi\,(\cos\theta\,\hat{\boldsymbol\rho}_j-\sin\theta\,\hat{\mathbf z}),\qquad\mathbf e_j=\sigma_j\mathbf u_j.$$

Radial polarisation is the case $\chi=\pi/2$. The mixed products cancel, because $\hat{\boldsymbol\varphi}_j\cdot\hat{\boldsymbol\rho}_l=-\hat{\boldsymbol\rho}_j\cdot\hat{\boldsymbol\varphi}_l$, and there remains

$$\mathbf u_j\cdot\mathbf u_l=(1-s)\cos(\varphi_j-\varphi_l)+s,\qquad s=\sin^2\chi\,\sin^2\theta.$$

The weights become $G_{12}=G_{34}=1-2s$, $G_{14}=G_{23}=s$ and $G_{13}=G_{24}=-s$. With equal amplitudes and equal phases within each pair, (A6) gives

$$I=2E_0^2\left[2+(1-2s)(\cos2kx+\cos2ky)-4s\cos\delta\,\sin kx\sin ky\right]. \tag{A20}$$

For oblique beams the term in $\delta$ vanishes identically if and only if $\sin\chi=0$. Within this family of polarisations, the azimuthal one is therefore necessary as well as sufficient for an image independent of $\delta$.

### Premises of the second route

The second route assumes $E_z=0$ from the outset, so it cannot give (A20) for $s\neq0$. It also assumes one transverse wavenumber for all the beams, because (A14) rests on the single eigenvalue $-k^2$ in (A12). The permittivity must be a scalar that depends on $z$ alone. This excludes lateral structure in the layers, including any lateral change of index caused by the exposure.

It does not need a homogeneous or lossless medium, and it includes all reflections between plane layers through $f(z)$. Equation (A14) does not depend on the number of beams, so it holds for any coherent azimuthally polarised field on one pupil ring. The two sets of premises overlap for four beams on one ring in a homogeneous medium, and there both routes give (A4).

## A.5 A 300 nm photonic-crystal grid exposed at 355 nm

### Beam angles and transmission

By (A2), the period $p=\pi/k$ fixes the pupil radius of the beams:

$$n\sin\theta=\frac{\lambda}{2p}. \tag{A21}$$

For $p$ = 300 nm and $\lambda$ = 355 nm this is 0.592, and the numerical aperture must be at least as large. The value is below 1, so the beams can arrive through an ambient of index 1, in which they make an angle of 36.3° with the axis.

The resist is modelled as a lossless half-space $z>0$ with an assumed index $n$ = 1.7. The interface conserves $k$, so the angle inside the model resist is 20.4° and the period is unchanged. Write $\kappa_0=(k_0^2-k^2)^{1/2}$ and $\kappa_1=(n^2k_0^2-k^2)^{1/2}$. The solution of (A12) is $f=e^{i\kappa_0z}+re^{-i\kappa_0z}$ in the ambient and $f=\tau e^{i\kappa_1z}$ in the resist. Continuity of $f$ and $f'$ requires $1+r=\tau$ and $\kappa_0(1-r)=\kappa_1\tau$, so that

$$\tau=\frac{2\kappa_0}{\kappa_0+\kappa_1}.$$

For the model, $\tau$ = 0.672, and the factor $|f|^2$ in (A18) is 0.451 at every depth in the resist.

### Shape of the contacts

Dividing (A18) by its maximum gives

$$\frac{I}{I_{\max}}=\tfrac12\left(\cos^2\frac{\pi x}{p}+\cos^2\frac{\pi y}{p}\right).$$

This ratio is 1 at the centre of a cell, $1/2$ at the midpoints of its edges and 0 at its corners. Let the model resist open wherever the ratio exceeds a threshold $\eta$. For $1/2<\eta<1$ the whole cell boundary lies below the threshold, so the openings are separate holes. Setting $y=0$ gives their full width along an axis, and setting $y=x$ gives their full width along a diagonal:

$$w_{\rm axis}=\frac{2p}{\pi}\arccos\sqrt{2\eta-1},\qquad w_{\rm diag}=\frac{2\sqrt2\,p}{\pi}\arccos\sqrt\eta.$$

For an assumed threshold $\eta$ = 0.75, the model gives 150 nm along the axes and the smaller width of 141 nm along the diagonals. Neither width depends on $\delta$.

### Phase errors and polarisation

A scalar pupil aberration adds a phase $W(\varphi_j)$ to each $\alpha_j$. If $W(\varphi+\pi)=W(\varphi)$, as for defocus, spherical aberration and astigmatism, the differences within the pairs are unchanged, and by (A8) so is the image. An odd part of $W$ translates the grid without changing its shape. The displacement along $x$ is $-p(\alpha_1-\alpha_2)/2\pi$, and its magnitude is 4.77 nm for a phase difference of 0.1 rad.

For radial polarisation the model resist has $s=\sin^2\theta$ = 0.121. Equation (A20) then gives $8(1-s)E_0^2$ at the cell centre and $8sE_0^2(1\mp\cos\delta)$ at the corners $(p/2,\pm p/2)$, with $E_0$ taken inside the resist. At $\delta=0$ the corners alternate between zero and a fraction $2s/(1-s)$ = 0.276 of the central value, so the unit cell of the image doubles in area. With azimuthal polarisation $s=0$: all four corners are dark, and the image keeps its period of 300 nm along both axes for every relative phase between the pairs.